# Variational binding energy of a donor in an ellipsoidal valley

## 1. Premises and conventions

- One conduction valley, parabolic, with transverse mass $m_t$ along $x,y$ and longitudinal mass $m_l>m_t$ along $z$.
- One singly charged donor at the origin, screened at all distances by an isotropic static permittivity $\varepsilon=\varepsilon_r\varepsilon_0$.
- Energies are counted from the valley minimum; $e>0$; $\rho^2=x^2+y^2$ and $r^2=\rho^2+z^2$.

For a normalised envelope $\varphi$ with square-integrable gradient, the energy is

$$
\mathcal E[\varphi]=\int\left[\frac{\hbar^2}{2m_t}|\nabla_\perp\varphi|^2+\frac{\hbar^2}{2m_l}|\partial_z\varphi|^2-\frac{e^2}{4\pi\varepsilon r}|\varphi|^2\right]d^3r .
$$

The effective-mass ground energy $E_0$ is the infimum of $\mathcal E$. Every trial function therefore gives $E_0\le\mathcal E[\varphi]$, and the effective-mass binding energy $-E_0$ is at least $-\mathcal E[\varphi]$.

Trial function, with lengths $a,b>0$:

$$
\psi=N e^{-s},\qquad s=\sqrt{\rho^2/a^2+z^2/b^2}.
$$

Its gradient is bounded near the origin and decays exponentially, so $\psi$ is admissible.

## 2. The trial energy

Substitute $x=au,\ y=av,\ z=bw$. Then $s^2=u^2+v^2+w^2$ and $d^3r=a^2b\,du\,dv\,dw$.

**Norm.**

$$
1=N^2a^2b\;4\pi\int_0^\infty s^2e^{-2s}ds=N^2\pi a^2b .
$$

In scaled coordinates the probability density is thus $e^{-2s}/\pi$.

**Kinetic energy.** From $\partial_x\psi=-(u/(as))\psi$, and likewise for $y$ and $z$,

$$
\langle T\rangle=\frac{\hbar^2}{2}\left[\frac{1}{m_ta^2}\left\langle\frac{u^2+v^2}{s^2}\right\rangle+\frac{1}{m_lb^2}\left\langle\frac{w^2}{s^2}\right\rangle\right].
$$

The scaled density is spherical, so each squared direction cosine averages to $1/3$:

$$
\langle T\rangle=\frac{\hbar^2}{6}\left(\frac{2}{m_ta^2}+\frac{1}{m_lb^2}\right).
$$

**Potential energy.** Let $\mu=w/s$. Then $r=s\sqrt{a^2(1-\mu^2)+b^2\mu^2}=as\sqrt{1-k\mu^2}$ with $k=1-b^2/a^2$. Hence

$$
\left\langle\frac1r\right\rangle=\frac{2\pi}{\pi a}\int_0^\infty s\,e^{-2s}ds\int_{-1}^{1}\frac{d\mu}{\sqrt{1-k\mu^2}}
=\frac1a\int_0^1\frac{d\mu}{\sqrt{1-k\mu^2}},
$$

because the radial integral is $1/4$ and the integrand is even in $\mu$. For $0<k<1$ the last integral is $\arcsin(\sqrt k)/\sqrt k$. Therefore

$$
\boxed{E(a,b)=\frac{\hbar^2}{6}\left(\frac{2}{m_ta^2}+\frac1{m_lb^2}\right)-\frac{e^2}{4\pi\varepsilon a}\,\frac{\arcsin\sqrt k}{\sqrt k}}
$$

At $k=0$ the last fraction is 1; for $k<0$ it is $\operatorname{arcsinh}(\sqrt{-k})/\sqrt{-k}$.

## 3. Minimum over the size

Define

$$
a^*=\frac{4\pi\varepsilon\hbar^2}{m_te^2},\quad \mathrm{Ry}^*=\frac{\hbar^2}{2m_ta^{*2}},\quad \gamma=\frac{m_t}{m_l},\quad \alpha=\frac{a}{a^*},\quad q=\frac ba .
$$

Then $e^2/(4\pi\varepsilon a^*)=2\,\mathrm{Ry}^*$, and

$$
\frac{E}{\mathrm{Ry}^*}=\frac{A}{\alpha^2}-\frac{2B}{\alpha},\qquad A=\frac{2+\gamma/q^2}{3},\qquad B=\int_0^1\frac{d\mu}{\sqrt{1-(1-q^2)\mu^2}} .
$$

Complete the square:

$$
\frac{E}{\mathrm{Ry}^*}=A\left(\frac1\alpha-\frac BA\right)^2-\frac{B^2}{A}.
$$

At fixed shape $q$ the minimum lies at $\alpha=A/B$. What remains is to maximise

$$
f(q)=\frac{B^2}{A}=\frac{3B^2}{2+\gamma/q^2}.
$$

## 4. Two inequalities that bound the energy from below

Use units $a^*$ and $\mathrm{Ry}^*$. Take $\varphi$ smooth and of compact support; the inequalities extend by density to all admissible functions.

**Three dimensions.** Expand $\int|\nabla\varphi+\hat r\varphi|^2d^3r\ge0$. The cross term is $\int\hat r\cdot\nabla|\varphi|^2d^3r=-\int(2/r)|\varphi|^2d^3r$, since $\nabla\cdot\hat r=2/r$. Thus

$$
\int\left(|\nabla\varphi|^2-\frac2r|\varphi|^2\right)d^3r\ \ge\ -\int|\varphi|^2d^3r. \tag{i}
$$

**Transverse plane.** At fixed $z$ expand $\int|\nabla_\perp\varphi+2\hat\rho\varphi|^2d^2\rho\ge0$. Here $\nabla_\perp\cdot\hat\rho=1/\rho$, so the cross term is $-\int(2/\rho)|\varphi|^2d^2\rho$. The flux through a small circle about $\rho=0$ vanishes with its radius. Integrate over $z$ and use $1/r\le1/\rho$:

$$
\int\left(|\nabla_\perp\varphi|^2-\frac2r|\varphi|^2\right)d^3r\ \ge\ -4\int|\varphi|^2d^3r. \tag{ii}
$$

**Combination.** The energy functional at mass ratio $\gamma$ is $(1-\gamma)$ times the left side of (ii) plus $\gamma$ times the left side of (i). For normalised $\varphi$ it is therefore at least $-4(1-\gamma)-\gamma$. With the variational bound,

$$
\boxed{\;f(q)\,\mathrm{Ry}^*\ \le\ -E_0\ \le\ (4-3\gamma)\,\mathrm{Ry}^*\;}\qquad\text{for every } q>0 .
$$

## 5. Minimum over the shape

**Shapes with $q>1$ lose.** Apply (i) to the trial function at $\gamma=1$. Its lowest energy at shape $q$ is $-3B^2/(2+q^{-2})$, so $B^2\le(2+q^{-2})/3$. Since $B$ does not contain $\gamma$, for $0<\gamma<1$

$$
f(q)\le\frac{2+q^{-2}}{2+\gamma q^{-2}} .
$$

The right side increases with $q^{-2}$, because its derivative has the sign of $2-2\gamma$. For $q>1$ it is thus smaller than its value at $q=1$, which is $3/(2+\gamma)=f(1)$.

**Shapes with $q<1$.** Put $q=\cos\theta$, $0<\theta<\pi/2$. Then $\sqrt k=\sin\theta$ and $B=\theta/\sin\theta$. With $S=\sin\theta$, $C=\cos\theta$,

$$
f=\frac{3\theta^2C^2}{S^2(2C^2+\gamma)},\qquad
\frac{d\ln f}{d\theta}=\frac2\theta-\frac{2}{SC}+\frac{4SC}{2C^2+\gamma}.
$$

Define

$$
\Gamma(\theta)=\frac{2C^3(S-\theta C)}{\theta-SC}.
$$

Bringing $2C^2+\Gamma$ to one denominator gives

$$
2C^2+\Gamma=\frac{2C^2(\theta-SC+SC-\theta C^2)}{\theta-SC}=\frac{2\theta S^2C^2}{\theta-SC}.
$$

So $2/\theta-2/(SC)=-4SC/(2C^2+\Gamma)$, and

$$
\frac{d\ln f}{d\theta}=\frac{4SC\,(\Gamma-\gamma)}{(2C^2+\gamma)(2C^2+\Gamma)} .
$$

The slope of $f$ has the sign of $\Gamma(\theta)-\gamma$.

**$\Gamma$ falls from 1 to 0.** Write $\Gamma=2C^2M/D$ with $M=SC-\theta C^2$ and $D=\theta-SC$.

1. Both $M$ and $D$ vanish at $\theta=0$. Both are positive after it, since $\tan\theta>\theta$ and $\theta>\tfrac12\sin2\theta$.
2. $D'=2S^2>0$ and $M'=2\theta SC-S^2$, so $M'/D'=\theta\cot\theta-\tfrac12$.
3. This ratio decreases, because $(\theta\cot\theta)'=(SC-\theta)/S^2<0$.
4. $M/D$ is the average of $M'/D'$ over $(0,\theta)$ with weight $D'$. The average of a decreasing function over a growing interval decreases.
5. $\Gamma$ is then a product of positive decreasing factors. As $\theta\to0$, $M/D\to\tfrac12$ and $\Gamma\to1$; as $\theta\to\pi/2$, $\Gamma\to0$.

For each $0<\gamma<1$ there is thus one root $\theta_*$ of $\Gamma(\theta_*)=\gamma$. The function $f$ rises before it and falls after it. Together with the result for $q>1$, this makes $\theta_*$ the global optimum.

**Values at the optimum.** Insert $2C^2+\gamma=2\theta S^2C^2/(\theta-SC)$ into $f$ and into $\alpha=A/B$:

$$
\boxed{E_b\equiv-\min_{a,b}E=\mathrm{Ry}^*\,\frac{3\theta_*(\theta_*-\sin\theta_*\cos\theta_*)}{2\sin^4\theta_*},\qquad \Gamma(\theta_*)=\frac{m_t}{m_l}}
$$

$$
a=a^*\,\frac{2\sin^3\theta_*}{3(\theta_*-\sin\theta_*\cos\theta_*)},\qquad b=a\cos\theta_* .
$$

Limits: $\gamma\to1$ gives $E_b\to\mathrm{Ry}^*$ and $a\to a^*$. For $\gamma\to0$ at fixed $m_t$, $E_b\to(3\pi^2/8)\,\mathrm{Ry}^*$, while the upper bound of section 4 tends to $4\,\mathrm{Ry}^*$.

## 6. Illustration: a model of phosphorus in diamond

**Central-cell correction.** Let $E_D$ be the donor's ionisation energy. Define $\Delta=E_D-(-E_0)$, the part of $E_D$ that the effective-mass energy does not supply. The two bounds on $-E_0$ enclose it:

$$
E_D-(4-3\gamma)\mathrm{Ry}^*\ \le\ \Delta\ \le\ E_D-E_b .
$$

**Inputs.**

- Static dielectric constant of diamond: $\varepsilon_r$ = 5.7 at 300 K (compiled value, Ioffe Institute).
- Assumed masses, in units of the free-electron mass: 0.3 transverse and 1.5 longitudinal.
- Assumed ionisation energy of the model phosphorus donor: $E_D$ = 0.6 eV.

**Evaluation.**

1. Mass ratio: $\gamma$ = 0.200.
2. Units: $a^*$ = 1.01 nm and $\mathrm{Ry}^*$ = 0.126 eV.
3. Root of $\Gamma(\theta_*)=\gamma$: $\theta_*$ = 0.9680 rad, so $b/a$ = 0.567.
4. Lengths: $a$ = 0.748 nm and $b$ = 0.424 nm.
5. Variational binding energy: $E_b/\mathrm{Ry}^*$ = 1.580, so $E_b$ = 0.198 eV.
6. Upper bound on the effective-mass binding: $(4-3\gamma)\,\mathrm{Ry}^*$ = 0.427 eV.

| Quantity | Lower bound (eV) | Upper bound (eV) |
|---|---|---|
| Effective-mass binding $-E_0$ | 0.198 | 0.427 |
| Central-cell correction $\Delta$ | 0.173 | 0.402 |

The upper bound on $-E_0$ lies below $E_D$, so $\Delta$ is positive in this model. No envelope function of the stated Hamiltonian can supply the assumed ionisation energy: at least 0.173 eV must come from terms outside it. The variational result alone gives the other end, $\Delta\le$ 0.402 eV. These values of $\Delta$ belong to the model, since they rest on the assumed masses and the assumed $E_D$.